**Lorenz ratio of inelastic cotunnelling: test from explicit energy sums**

The program tests K/(G T) = (9/5) L₀ for a metallic single-electron transistor in a Coulomb valley, where K and G are the thermal and electrical conductances, T is the temperature and L₀ = (π²/3)(k/e)². The island electrons float to the temperature at which they gain no net heat. The program asserts the second-order amplitude against diagonalisation of a four-orbital model, and the energy variance, the correlations and the heat-network links against explicit sums over three energies. The floating-island ratio comes out as 1.80000 for equal junctions and for G_R/G_L = 0.3. The law for an energy-dependent amplitude, including its thermopower term, is asserted in mid-valley and off-centre. For a copper-island device with rough typical parameters at 0.1 K, the output gives G = 5.7 nS, K = 25 aW/K at leading order, and a ratio of 1.83 with the full amplitude. It also shows an electron-phonon link 40 times larger than K: equal junctions with phonons at the mean lead temperature keep the leading-order 9/5, while phonons at the cold lead's temperature give, also at leading order, 2.93 G L₀ T out of the hot lead and 0.67 G L₀ T into the cold one, per unit temperature difference between the leads.

## Numerical check

```python
"""Lorenz ratio of inelastic cotunnelling in a metallic single-electron transistor.

Result under test: K/(G T) = (9/5) L0, L0 = (pi^2/3)(k/e)^2, when the island
electrons float to the temperature at which the island gains no net heat.
An event moves an electron from source state 1 to island state 2 and another
from island state 3 to drain state 4; x = e2 - e1 = e3 - e4.
L, R, I: left lead, right lead, island. E+ and E-: costs of adding or removing
one island electron. In the tests energies are in units of kT, with k = e = 1.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.special import expit

PI2 = np.pi**2

# ---------- second-order amplitude from diagonalisation of four orbitals ----------
def fermion_operators(n):
    lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ops = []
    for k in range(n):
        m = np.eye(1)
        for j in range(n):
            m = np.kron(m, sign if j < k else lower if j == k else one)
        ops.append(m)
    return ops

c = fermion_operators(4)
num = [a.T @ a for a in c]
charging, offset, shift, hop = 1.0, 0.15, 0.2, 0.004
levels = [-0.13, -0.13 + shift, 0.07 + shift, 0.07]
island_excess = num[1] + num[2] - (1 + offset) * np.eye(16)
H = sum(e * n for e, n in zip(levels, num)) + charging * island_excess @ island_excess
for a, b in ((0, 1), (2, 3)):
    H = H + hop * (c[b].T @ c[a] + c[a].T @ c[b])
vacuum = np.zeros(16)
vacuum[0] = 1
start = c[0].T @ c[2].T @ vacuum
vals, vecs = np.linalg.eigh(H)
pair = np.argsort((vecs.T @ start)**2)[-2:]
splitting = abs(vals[pair[0]] - vals[pair[1]])
add_cost, remove_cost = charging * (1 - 2 * offset), charging * (1 + 2 * offset)
amplitude = 1 / (add_cost + shift) + 1 / (remove_cost - shift)
amp_numeric = splitting / (2 * hop**2)
assert abs(amp_numeric / amplitude - 1) < 1e-3   # remainder is of order hop^2

# ---------- currents from explicit triple energy sums ----------
step, half = 0.8, 35
E = step * np.arange(-half, half + 1)
E_long = step * np.arange(-3 * half, 3 * half + 1)
i = np.arange(2 * half + 1)
index4 = i[:, None, None] - i[None, :, None] + i[None, None, :] + 2 * half
x_grid = E[None, :] - E[:, None]

def relative_amplitude_squared(x, e_plus, e_minus):
    a = 1 / (e_plus + x) + 1 / (e_minus - x)
    return (a / (1 / e_plus + 1 / e_minus))**2

def amplitude_grid(e_plus=None, e_minus=None):
    if e_plus is None:
        return np.ones_like(x_grid)
    inside = np.abs(x_grid) < 40      # drops only a tail of weight exp(-40)
    safe = np.where(inside, x_grid, 0.0)
    return np.where(inside, relative_amplitude_squared(safe, e_plus, e_minus), 0.0)

def currents(TL, TI, TR, V, gL, gR, amp2):
    """Particle current L to R, heat out of L, heat into I, heat out of R."""
    T, mu, g = {'L': TL, 'R': TR}, {'L': V / 2, 'R': -V / 2}, {'L': gL, 'R': gR}
    full_I, empty_I = expit(-E / TI), expit(E / TI)
    charge, into_island, out = 0.0, 0.0, {'L': 0.0, 'R': 0.0}
    for s, d in itertools.product('LR', repeat=2):
        full_s = expit(-(E - mu[s]) / T[s])
        empty_d = expit((E_long - mu[d]) / T[d])
        w = (full_s[:, None] * empty_I[None, :] * amp2)[:, :, None] * full_I
        w = w * empty_d[index4] * (g[s] * g[d] * step**3)
        w12 = w.sum(axis=2)
        m1, m2 = w12.sum(axis=1) @ E, w12.sum(axis=0) @ E
        m3, rate = w.sum(axis=(0, 1)) @ E, w12.sum()
        charge += rate * ((s == 'L') - (d == 'L'))
        out[s] += m1 - mu[s] * rate
        out[d] -= m1 + m3 - m2 - mu[d] * rate
        into_island += m2 - m3
    return np.array([charge, out['L'], into_island, out['R']])

def response(gL, gR, amp2, d=1e-3):
    """Derivatives of the currents with respect to TL, TI, TR, V."""
    base, columns = np.array([1., 1., 1., 0.]), []
    for k in range(4):
        dv = np.zeros(4)
        dv[k] = d
        columns.append((currents(*(base + dv), gL, gR, amp2)
                        - currents(*(base - dv), gL, gR, amp2)) / (2 * d))
    return np.array(columns).T

def floating_island(J):
    """Lorenz ratio over L0, island temperature shift, open-circuit voltage."""
    drive = np.array([0.5, 0, -0.5, 0])
    TI, V = np.linalg.solve(J[np.ix_([0, 2], [1, 3])], -(J @ drive)[[0, 2]])
    K = J[1] @ np.array([0.5, TI, -0.5, V])
    return 3 * K / (PI2 * J[0, 3]), TI, V

flat = amplitude_grid()
J_equal, J_unequal = response(1, 1, flat), response(1, 0.3, flat)
ratio_equal = floating_island(J_equal)[0]
ratio_unequal, TI_unequal, _ = floating_island(J_unequal)
assert abs(ratio_equal - 9 / 5) < 1e-4 and abs(ratio_unequal - 9 / 5) < 1e-4
assert abs(TI_unequal - 0.5 * (1 - 0.3) / (1 + 0.3)) < 1e-4
assert abs(J_equal[0, 3] / (2 * PI2 / 3) - 1) < 1e-5
bias = 3.0
I_bias = currents(1, 1, 1, bias, 1, 1, flat)[0]
assert abs(I_bias / (bias * (bias**2 + 4 * PI2) / 6) - 1) < 1e-7

# ---------- equilibrium weight: marginal, variance and correlations ----------
w = (expit(-E)[:, None] * expit(E)[None, :])[:, :, None] * expit(-E)
w = w * expit(E_long)[index4] * step**3
total = w.sum()
marginal = w.sum(axis=(1, 2)) / step
assert np.allclose(marginal, expit(E) * expit(-E) * (E**2 + PI2) / 2, atol=1e-8)
e4 = E_long[index4]
var1 = (w.sum(axis=(1, 2)) @ E**2) / total
cov14 = (w * E[:, None, None] * e4).sum() / total
x2 = (w.sum(axis=2) * x_grid**2).sum() / total
neutral = (w * (E[:, None, None] - e4)**2).sum() / total
assert abs(var1 - 3 * PI2 / 5) < 1e-6 and abs(cov14 - PI2 / 5) < 1e-6
assert abs(x2 - 4 * PI2 / 5) < 1e-6 and abs(neutral - 4 * PI2 / 5) < 1e-6

for x in (-2.0, 3.0):          # spread of the mean pair energy u at fixed x
    u = np.arange(-60, 60, 0.1)
    p = expit(-(u - x / 2)) * expit(u + x / 2)
    assert abs((p @ u) / p.sum()) < 1e-9
    assert abs((p @ u**2) / p.sum() - (PI2 / 3 + x**2 / 12)) < 1e-8
    assert abs(p.sum() * 0.1 - x / (1 - np.exp(-x))) < 1e-8

# ---------- three-node heat network, links in units of G L0 T ----------
def links(gL, gR):
    return 3 / 5, 6 / 5 * (gL + gR) / gR, 6 / 5 * (gL + gR) / gL

unit = PI2 / 3 * J_unequal[0, 3]
kLR, kLI, kRI = links(1, 0.3)
assert np.allclose([-J_unequal[1, 2] / unit, -J_unequal[1, 1] / unit,
                    -J_unequal[3, 1] / unit], [kLR, kLI, kRI], atol=1e-4)

def with_phonons(gL, gR, leak, bath):
    """Heat out of L and into R; leads at +1/2 and -1/2, phonons at bath."""
    kLR, kLI, kRI = links(gL, gR)
    TI = (kLI / 2 - kRI / 2 + leak * bath) / (kLI + kRI + leak)
    return kLR + kLI * (0.5 - TI), kLR + kRI * (0.5 + TI)

for bath, expected in ((0.0, (9 / 5, 9 / 5)), (-0.5, (3, 3 / 5))):
    q = J_equal @ np.array([0.5, bath, -0.5, 0]) * 3 / (PI2 * J_equal[0, 3])
    assert np.allclose([q[1], -q[3]], expected, atol=1e-4)
    assert np.allclose(with_phonons(1, 1, 1e9, bath), expected, atol=1e-6)

# ---------- energy-dependent amplitude ----------
def x_moments(e_plus, e_minus):
    cut = min(0.8 * min(e_plus, e_minus), 60)   # asymptotic: the poles lie outside
    h = 0.02
    x = (np.arange(-int(cut / h), int(cut / h)) + 0.5) * h
    p = x**2 / (4 * np.sinh(x / 2)**2) * relative_amplitude_squared(x, e_plus, e_minus)
    return p.sum() * h, (p @ x) / p.sum(), (p @ x**2) / p.sum()

def lorenz_law(e_plus, e_minus):
    _, m1, m2 = x_moments(e_plus, e_minus)
    return 1 + m2 / PI2 - 3 * m1**2 / (4 * PI2)

for ep, em in ((60, 60), (60, 140)):
    r, _, V = floating_island(response(1, 0.5, amplitude_grid(ep, em)))
    assert abs(r - lorenz_law(ep, em)) < 1e-4
    assert abs(V - x_moments(ep, em)[1] / 2) < 1e-5
    if ep != em:
        ratio_off, voltage_off = r, V
        assert abs(V) > 1e-3
coefficient = 576 * PI2 / 175
assert abs((lorenz_law(500, 500) - 9 / 5) * 500**2 / coefficient - 1) < 0.01
deviation = [lorenz_law(600 * s, 1400 * s) - 9 / 5 for s in (1, 2)]
assert abs(deviation[0] / deviation[1] - 4) < 0.05

# ---------- worked example: rough typical copper-island device ----------
T, R_junction, EC = 0.1, 50e3, 0.3e-3            # K, ohm, eV
size_nm = (500, 100, 20)
sigma_ph, density, fermi_energy = 2e9, 85.0, 7.0  # W/(m^3 K^5), 1/nm^3, eV
lead_resistance, relaxation_time = 100.0, 1e-8    # ohm, s
kT = sc.k * T / sc.e
t = kT / EC
volume = float(np.prod(size_nm))
G = np.pi * sc.hbar / (3 * sc.e**2) / R_junction**2 * (2 * t)**2
G_sum = J_equal[0, 3] * sc.hbar / (2 * np.pi * sc.e**2) / R_junction**2 * (2 * t)**2
assert abs(G / G_sum - 1) < 1e-5
L0 = PI2 / 3 * (sc.k / sc.e)**2
K = 9 / 5 * L0 * G * T
ratio_T = lorenz_law(1 / t, 1 / t)
G_increase = x_moments(1 / t, 1 / t)[0] / (2 * PI2 / 3) - 1
K_ph = 5 * sigma_ph * volume * 1e-27 * T**4
leak = K_ph / (L0 * G * T)
mean_bath, cold_bath = with_phonons(1, 1, leak, 0), with_phonons(1, 1, leak, -0.5)
uneven = with_phonons(1.1, 1, leak, 0)
spacing = 1 / (0.75 * density / fermi_energy * volume)   # eV, one spin
G_elastic = sc.hbar / sc.e / (4 * np.pi * sc.e) / R_junction**2 * spacing * 2 / EC
G_sequential = 2 / (2 * R_junction) / t * np.exp(-1 / t)
heat_sequential = G_sequential * L0 * T * 3 / (PI2 * t**2)
order_parameter = sc.h / sc.e**2 / (4 * PI2) * 2 / R_junction
C_total = sc.e / (2 * EC)
y = np.arange(0.005, 60, 0.01)
photon_integral = np.sum(y**4 / (4 * np.sinh(y / 2)**2)) * 0.01
K_photon = (sc.k**2 * T / (2 * np.pi * sc.hbar) * photon_integral
            * 4 * (lead_resistance * C_total / 2 * sc.k * T / sc.hbar)**2)
event_rate = 4 * G * kT / sc.e

print("TESTS (energies in units of kT)")
print(f"amplitude from diagonalisation {amp_numeric:.5f}, formula {amplitude:.5f}")
print(f"variance of energy leaving a lead {var1:.5f} (kT)^2")
print(f"the same over pi^2/3: {3 * var1 / PI2:.6f}")
print(f"covariance of e1 and e4 {cov14:.5f} (kT)^2")
print(f"mean square of x {x2:.5f} (kT)^2")
print(f"mean square heat of neutral events {neutral:.5f} (kT)^2")
print(f"L/L0, floating island, equal junctions {ratio_equal:.5f}")
print(f"L/L0, floating island, G_R/G_L = 0.3: {ratio_unequal:.5f}")
print(f"island shift / lead difference, G_R/G_L = 0.3: {TI_unequal:.5f}")
print(f"L/L0 off-centre, E+ = 60 kT, E- = 140 kT: {ratio_off:.5f}")
print(f"open-circuit voltage there {voltage_off:.5f} k/e per unit dT")
print(f"coefficient of (kT/E)^2 in mid-valley {coefficient:.3f}")
print("EXAMPLE: INPUTS (rough typical values)")
print(f"temperature {T:.2f} K, each junction {R_junction / 1e3:.0f} kOhm")
print(f"E+ = E- = charging energy {EC * 1e3:.2f} meV")
print(f"island {size_nm[0]} x {size_nm[1]} x {size_nm[2]} nm")
print(f"electron-phonon constant {sigma_ph:.1e} W/(m^3 K^5)")
print(f"electron density {density:.0f} per nm^3, Fermi energy {fermi_energy:.1f} eV")
print(f"lead resistance {lead_resistance:.0f} Ohm")
print(f"assumed relaxation time (may be microseconds here) {relaxation_time * 1e9:.0f} ns")
print("EXAMPLE: RESULTS")
print(f"kT = {kT * 1e3:.5f} meV, kT/E = {t:.5f}")
print(f"total island capacitance {C_total * 1e15:.3f} fF")
print(f"L0 = {L0:.4e} W Ohm/K^2")
print(f"leading-order G = {G * 1e9:.3f} nS")
print(f"leading-order K, floating island = {K * 1e18:.2f} aW/K")
print(f"main result K in electronvolts: {K / sc.e:.2f} eV/(s K)")
print(f"L/L0 at this temperature, floating island {ratio_T:.4f}")
print(f"increase of G by energy-dependent amplitude {100 * G_increase:.2f} %")
print("EXAMPLE: NEGLECTED EFFECTS")
print(f"electron-phonon conductance {K_ph * 1e18:.0f} aW/K, {K_ph / K:.1f} times K")
print(f"bath at mean T: out of L {mean_bath[0]:.4f}, into R {mean_bath[1]:.4f} G L0 T")
print(f"bath at cold T: out of L {cold_bath[0]:.4f}, into R {cold_bath[1]:.4f} G L0 T")
print(f"mean T, G_L/G_R = 1.1: out {uneven[0]:.4f}, in {uneven[1]:.4f} G L0 T")
print(f"level spacing per spin / kT {spacing / kT:.4f}")
print(f"elastic / inelastic conductance {G_elastic / G:.4f}")
print(f"sequential / cotunnelling conductance {G_sequential / G:.1e}")
print(f"sequential heat estimate / K {heat_sequential / K:.1e}")
print(f"tunnelling expansion parameter {order_parameter:.4f}")
print(f"photon heat conductance / K {K_photon / K:.1e}")
print(f"cotunnelling events, all kinds {event_rate:.2e} per s")
print(f"events per assumed relaxation time {event_rate * relaxation_time:.1e}")
assert max(G_elastic / G, heat_sequential / K, K_photon / K, spacing / kT) < 0.1
assert order_parameter < 0.1 and event_rate * relaxation_time < 0.1
print("all good")
```

Output:

```
TESTS (energies in units of kT)
amplitude from diagonalisation 2.02007, formula 2.02020
variance of energy leaving a lead 5.92176 (kT)^2
the same over pi^2/3: 1.800000
covariance of e1 and e4 1.97392 (kT)^2
mean square of x 7.89568 (kT)^2
mean square heat of neutral events 7.89568 (kT)^2
L/L0, floating island, equal junctions 1.80000
L/L0, floating island, G_R/G_L = 0.3: 1.80000
island shift / lead difference, G_R/G_L = 0.3: 0.26923
L/L0 off-centre, E+ = 60 kT, E- = 140 kT: 1.80673
open-circuit voltage there -0.07606 k/e per unit dT
coefficient of (kT/E)^2 in mid-valley 32.485
EXAMPLE: INPUTS (rough typical values)
temperature 0.10 K, each junction 50 kOhm
E+ = E- = charging energy 0.30 meV
island 500 x 100 x 20 nm
electron-phonon constant 2.0e+09 W/(m^3 K^5)
electron density 85 per nm^3, Fermi energy 7.0 eV
lead resistance 100 Ohm
assumed relaxation time (may be microseconds here) 10 ns
EXAMPLE: RESULTS
kT = 0.00862 meV, kT/E = 0.02872
total island capacitance 0.267 fF
L0 = 2.4430e-08 W Ohm/K^2
leading-order G = 5.679 nS
leading-order K, floating island = 24.97 aW/K
main result K in electronvolts: 155.88 eV/(s K)
L/L0 at this temperature, floating island 1.8289
increase of G by energy-dependent amplitude 1.35 %
EXAMPLE: NEGLECTED EFFECTS
electron-phonon conductance 1000 aW/K, 40.0 times K
bath at mean T: out of L 1.8000, into R 1.8000 G L0 T
bath at cold T: out of L 2.9251, into R 0.6749 G L0 T
mean T, G_L/G_R = 1.1: out 1.8562, in 1.7489 G L0 T
level spacing per spin / kT 0.0127
elastic / inelastic conductance 0.0169
sequential / cotunnelling conductance 9.3e-11
sequential heat estimate / K 1.9e-08
tunnelling expansion parameter 0.0262
photon heat conductance / K 3.7e-03
cotunnelling events, all kinds 1.22e+06 per s
events per assumed relaxation time 1.2e-02
all good
```
